# How Disorder in Reorganisation Energy Spreads Classical Capture Times: test program

```python
"""Spread of classical multiphonon capture times caused by disorder in lambda.

Result under test: at zero reaction energy the standard deviation of
log10(capture time) is s/(4 kT ln10), about 1.7 decades for s = 0.4 eV, 300 K.
lambda: reorganisation energy; s: its standard deviation over defects;
dE: reaction energy (final minus initial minimum); V: electronic coupling;
hw: phonon energy; q: dimensionless coordinate. Energies in eV, lengths in nm.
The surfaces are hw*q^2/2 and hw*(q-q0)^2/2 + dE, with lambda = hw*q0^2/2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import airy, ive

KB = const.k / const.e
HBAR = const.hbar / const.e
LN10 = np.log(10.0)

# Round model inputs for a trap near a Si/SiO2 interface, not measured values.
# SiO2 also has stiffer modes, up to about 0.14 eV; a larger HW narrows the
# quantum spread and raises the quantum speed-up strongly
T = 300.0
T_HOT = 398.0
LAM0 = 2.5
S_LAM = 0.4
HW = 0.05
COUPLING = 1e-3
DEPTH = 1.0
DEPTH_STEP = 0.1
FIELD_MV_CM = 5.0
BREAKDOWN_MV_CM = 10.0
FIELD = FIELD_MV_CM * 0.1      # V/nm
OXIDE_BARRIER = 3.1
OXIDE_MASS = 0.4
S_REACTION = 0.2
FIXED_REACTION = -0.5
FERMI_ABOVE_EDGE = 0.05
kT = KB * T


def barrier(lam, dE=0.0):
    return (lam + dE) ** 2 / (4 * lam)


def log_time_classical(lam, dE=0.0, temp=T):
    """log10 of the classical capture time in seconds."""
    thermal = KB * temp
    prefactor = 2 * np.pi / HBAR * COUPLING**2
    prefactor = prefactor / np.sqrt(4 * np.pi * lam * thermal)
    return -np.log10(prefactor) + barrier(lam, dE) / (thermal * LN10)


def log_time_by_integration(lam, dE=0.0):
    """Golden rule: Boltzmann average of a narrow window at zero gap."""
    q = np.linspace(-8.0, 12.0, 50001)
    q0 = np.sqrt(2 * lam / HW)
    initial = 0.5 * HW * q**2
    final = 0.5 * HW * (q - q0) ** 2 + dE
    width = 0.002
    window = np.exp(-0.5 * ((final - initial) / width) ** 2)
    window /= width * np.sqrt(2 * np.pi)
    weight = np.exp(-initial / kT)
    density = np.sum(weight * window) / np.sum(weight)
    return -np.log10(2 * np.pi / HBAR * COUPLING**2 * density)


def log_density_quantum(lam, hw=HW):
    """ln of the thermal multiphonon line shape (1/eV) at dE = 0."""
    huang_rhys = lam / hw
    half = hw / (2 * kT)
    z = huang_rhys / np.sinh(half)
    return z - huang_rhys / np.tanh(half) + np.log(ive(0, z)) - np.log(hw)


def log_time_quantum(lam, hw=HW):
    rate_scale = 2 * np.pi / HBAR * COUPLING**2
    return -np.log10(rate_scale) - log_density_quantum(lam, hw) / LN10


def spread(log_time, points=401):
    """Standard deviation of log_time over the Gaussian in lambda."""
    x = np.linspace(-5, 5, points)
    w = np.exp(-0.5 * x**2)
    w /= w.sum()
    y = np.array([log_time(v) for v in LAM0 + S_LAM * x])
    return np.sqrt(np.sum(w * (y - np.sum(w * y)) ** 2))


# Lowest crossing of many-mode surfaces, found by constrained minimisation
mode_hw = np.array([0.03, 0.06, 0.12])
mode_lam = np.array([0.9, 0.9, 0.7])
mode_q0 = np.sqrt(2 * mode_lam / mode_hw)
for dE in (0.0, -0.5, 0.3):
    def initial_energy(q):
        return 0.5 * np.sum(mode_hw * q**2)

    def gap(q, shift=dE):
        final = 0.5 * np.sum(mode_hw * (q - mode_q0) ** 2) + shift
        return final - initial_energy(q)

    found = minimize(initial_energy, 0.3 * mode_q0, method="SLSQP",
                     constraints={"type": "eq", "fun": gap},
                     options={"ftol": 1e-13, "maxiter": 500})
    assert abs(gap(found.x)) < 1e-6
    assert abs(found.fun - barrier(mode_lam.sum(), dE)) < 1e-5

# Classical rate against thermal integration; finite window costs about 0.1%
for dE in (0.0, -0.5, 0.3):
    assert abs(log_time_by_integration(LAM0, dE)
               - log_time_classical(LAM0, dE)) < 0.002

# Main result: spread from the integrated rates against the simple law
simple = S_LAM / (4 * kT * LN10)
prefactor_part = S_LAM / (2 * LAM0 * LN10)
integrated = spread(log_time_by_integration, 61)
full = spread(log_time_classical)
assert abs(integrated - (simple + prefactor_part)) < 0.005
assert abs(full - integrated) < 0.002
assert abs(simple - 1.7) < 0.05 and abs(integrated - 1.7) < 0.05

# Share of defects within one spread of the median, by random sampling
rng = np.random.default_rng(7)
sample = rng.normal(LAM0, S_LAM, 200000)
sample = sample[sample > 0]
sample_log = log_time_classical(sample)
inside = np.mean(np.abs(sample_log - np.median(sample_log)) < full)
assert abs(inside - 0.6827) < 0.006
assert abs(np.median(sample_log) - log_time_classical(LAM0)) < 0.02

# Quantum line shape against overlaps of a diagonalised displaced oscillator
size = 400
S_HR = LAM0 / HW
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
displaced = np.diag(np.arange(size) + 0.5 + S_HR)
displaced = displaced - np.sqrt(S_HR) * (ladder + ladder.T)
_, vectors = np.linalg.eigh(displaced)
levels = np.arange(60)
population = np.exp(-levels * HW / kT) * (1 - np.exp(-HW / kT))
overlap_sum = np.sum(population * vectors[levels, levels] ** 2) / HW
assert abs(overlap_sum / np.exp(log_density_quantum(LAM0)) - 1) < 1e-5
assert abs(log_time_quantum(LAM0, 0.002) - log_time_classical(LAM0)) < 0.01
quantum = spread(log_time_quantum)
quantum_slope = np.tanh(HW / (4 * kT)) / HW
assert abs(quantum - S_LAM * quantum_slope / LN10 - prefactor_part) < 0.005
speedup = 10 ** (log_time_classical(LAM0) - log_time_quantum(LAM0))

# Unequal curvatures: lambda measured on the initial surface
curved = {}
for ratio in (0.8, 1.25):
    u = brentq(lambda x: x**2 - ((1 - x) / ratio) ** 2, 0, 1)
    assert abs(u**2 - 1 / (1 + ratio) ** 2) < 1e-9
    curved[ratio] = S_LAM * u**2 / (kT * LN10)

# Reaction energy: fixed away from zero, then distributed about zero
shifted = spread(lambda lam: log_time_classical(lam, FIXED_REACTION))
slope_factor = 1 - (FIXED_REACTION / LAM0) ** 2
assert abs(shifted - simple * slope_factor - prefactor_part) < 0.02
x = np.linspace(-5, 5, 301)
w = np.exp(-0.5 * x**2)
w2 = np.outer(w, w) / w.sum() ** 2
y2 = log_time_classical((LAM0 + S_LAM * x)[:, None],
                        (S_REACTION * x)[None, :])
both = np.sqrt(np.sum(w2 * (y2 - np.sum(w2 * y2)) ** 2))
reaction_part = S_REACTION / (2 * kT * LN10)
assert abs(both - np.hypot(full, reaction_part)) < 0.02

# Depth: electron tunnelling through the tilted oxide barrier
mass_factor = 2 * OXIDE_MASS * const.m_e * const.e / const.hbar**2 * 1e-18


def kappa(depth):
    return np.sqrt(mass_factor * (OXIDE_BARRIER - FIELD * depth))


wkb = 2 * quad(kappa, DEPTH, DEPTH + DEPTH_STEP)[0] / LN10


def decaying_wave(depth):
    scale = (mass_factor * FIELD) ** (1 / 3)
    return airy(scale * (OXIDE_BARRIER / FIELD - depth))[2]


wave_ratio = decaying_wave(DEPTH) / decaying_wave(DEPTH + DEPTH_STEP)
assert abs(2 * np.log10(wave_ratio) - wkb) < 0.01
level_shift = -FIELD * DEPTH_STEP
level_decades = (log_time_classical(LAM0, level_shift)
                 - log_time_classical(LAM0))
assert level_decades < 0 < wkb

# Degenerate two-dimensional carrier layer with a constant density of states
eps = np.linspace(0, 1.0, 2001)
filling = 1 / (1 + np.exp((eps - FERMI_ABOVE_EDGE) / kT))


def log_time_layer(lam):
    rates = 10 ** (-log_time_classical(lam, -eps))
    return -np.log10(np.sum(filling * rates) / np.sum(filling))


layer = spread(log_time_layer)
layer_shift = log_time_layer(LAM0) - log_time_classical(LAM0)
assert abs(layer - full) < 0.05
assert abs(layer_shift) > 5 * abs(layer - full)

# Weak coupling: flux-averaged Landau-Zener probability at the crossing
gap_slope = np.sqrt(2 * LAM0 * HW)
lz = 2 * np.pi * COUPLING**2 / (gap_slope * np.sqrt(kT * HW))
hop = quad(lambda v: v * np.exp(-v**2 / 2) * -np.expm1(-lz / v),
           1e-12, 12, points=[1e-3, 0.1, 1], limit=300)[0]
attempts = 2 * (HW / HBAR) / (2 * np.pi) * np.exp(-barrier(LAM0) / kT)
assert abs(hop * attempts * 10 ** log_time_classical(LAM0) - 1) < 0.01
assert hop < 0.01

hot = spread(lambda lam: log_time_classical(lam, 0.0, T_HOT))
assert abs(hot - simple * T / T_HOT - prefactor_part) < 0.005
t_low, t_mid, t_high = (10 ** log_time_classical(v) for v in
                        (LAM0 - S_LAM, LAM0, LAM0 + S_LAM))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (round model values)")
show("Temperature", T, "K")
show("Mean reorganisation energy", LAM0, "eV")
show("Standard deviation of lambda", S_LAM, "eV")
show("Phonon energy", HW, "eV")
show("Electronic coupling", COUPLING * 1e3, "meV")
show("Trap depth", DEPTH, "nm")
show("Oxide field", FIELD_MV_CM, "MV/cm")
show("Rough breakdown field", BREAKDOWN_MV_CM, "MV/cm")
show("Oxide electron barrier", OXIDE_BARRIER, "eV")
show("Oxide tunnelling mass", OXIDE_MASS, "electron masses")
print("MAIN RESULT")
show("Thermal energy kT", kT, "eV")
show("Mean-lambda barrier", barrier(LAM0), "eV")
show("Standard deviation of barrier", S_LAM / 4, "eV")
show("Change of lambda per decade", 4 * kT * LN10, "eV", 3)
show("Spread, exponent only", simple, "decades", 3)
show("Prefactor contribution", prefactor_part, "decades", 2)
show("Spread, full classical formula", full, "decades", 3)
show("Spread, direct thermal integration", integrated, "decades", 3)
show("Factor for one exponent-only spread", 10**simple, "", 2)
show("Sampled share within one spread", 100 * inside, "%", 3)
show("Time at mean lambda minus s", t_low, "s", 2)
show("Time at mean lambda (median)", t_mid, "s", 2)
show("Time at mean lambda plus s", t_high, "s", 2)
show("Decades between outer two times", np.log10(t_high / t_low), "", 3)
print("NEGLECTED EFFECTS")
show("Spread with quantum nuclei", quantum, "decades", 3)
show("Quantum speed-up at mean lambda", speedup, "times", 2)
show("Classical spread at 398 K", hot, "decades", 3)
show("Exponent spread, frequency ratio 0.8", curved[0.8], "decades", 3)
show("Exponent spread, frequency ratio 1.25", curved[1.25], "decades", 3)
show("Fixed reaction energy tried", FIXED_REACTION, "eV")
show("Spread at that reaction energy", shifted, "decades", 3)
show("Reaction-energy deviation tried", S_REACTION, "eV")
show("Its own contribution", reaction_part, "decades", 3)
show("Spread with both distributions", both, "decades", 3)
show("Extra depth tried", DEPTH_STEP, "nm")
show("Time shift from electron tunnelling", wkb, "decades", 2)
show("Reaction-energy shift from field", level_shift, "eV", 2)
show("Time shift from that level shift", level_decades, "decades", 2)
show("Fermi level above subband bottom", FERMI_ABOVE_EDGE, "eV")
show("Spread with degenerate carriers", layer, "decades", 3)
show("Common time shift from carriers", layer_shift, "decades", 2)
show("Hop probability per crossing", hop, "", 2)
show("Field over rough breakdown field", FIELD_MV_CM / BREAKDOWN_MV_CM)
print("PASS")
```

Output:

```
INPUTS (round model values)
Temperature: 300 K
Mean reorganisation energy: 2.5 eV
Standard deviation of lambda: 0.4 eV
Phonon energy: 0.05 eV
Electronic coupling: 1 meV
Trap depth: 1 nm
Oxide field: 5 MV/cm
Rough breakdown field: 10 MV/cm
Oxide electron barrier: 3.1 eV
Oxide tunnelling mass: 0.4 electron masses
MAIN RESULT
Thermal energy kT: 0.02585 eV
Mean-lambda barrier: 0.625 eV
Standard deviation of barrier: 0.1 eV
Change of lambda per decade: 0.238 eV
Spread, exponent only: 1.68 decades
Prefactor contribution: 0.035 decades
Spread, full classical formula: 1.72 decades
Spread, direct thermal integration: 1.72 decades
Factor for one exponent-only spread: 48
Sampled share within one spread: 68.3 %
Time at mean lambda minus s: 0.057 s
Time at mean lambda (median): 3 s
Time at mean lambda plus s: 1.5e+02 s
Decades between outer two times: 3.43
NEGLECTED EFFECTS
Spread with quantum nuclei: 1.6 decades
Quantum speed-up at mean lambda: 6.1 times
Classical spread at 398 K: 1.3 decades
Exponent spread, frequency ratio 0.8: 2.07 decades
Exponent spread, frequency ratio 1.25: 1.33 decades
Fixed reaction energy tried: -0.5 eV
Spread at that reaction energy: 1.64 decades
Reaction-energy deviation tried: 0.2 eV
Its own contribution: 1.68 decades
Spread with both distributions: 2.39 decades
Extra depth tried: 0.1 nm
Time shift from electron tunnelling: 0.45 decades
Reaction-energy shift from field: -0.05 eV
Time shift from that level shift: -0.42 decades
Fermi level above subband bottom: 0.05 eV
Spread with degenerate carriers: 1.71 decades
Common time shift from carriers: -0.47 decades
Hop probability per crossing: 0.00044
Field over rough breakdown field: 0.5
PASS
```
